The Pauli-repulsion dipole of two doubly occupied Gaussians

**Result**

Two normalized s-type Gaussians sit on the z axis, each holding two electrons. Orbital a has exponent α and lies at z = 0; orbital b has exponent β and lies at z = R > 0. Their overlap is S. The Pauli principle changes the dipole moment of the pair, relative to the sum of the two separate densities, by

p_z = −2eR [S²/(1 − S²)] (α − β)/(α + β).

For equal exponents the dipole vanishes at every R > 0, however large the overlap. For unequal exponents it is nonzero. At fixed exponents and small overlap, p_z/(eR) is of order S².

Here e > 0, the electron has charge −e, and a dipole points from negative to positive charge. The orbital shapes are frozen: the electrons may not polarize, transfer between the sites or mix with empty states. What remains is the rearrangement that antisymmetry alone forces on the density.

**1. The simple case: equal exponents**

Let g_a and g_b be real and normalized. Electrons of opposite spin are not antisymmetrized in space with respect to each other, so one spin can be treated at a time. Its two electrons need two orthonormal orbitals spanning the same space as g_a and g_b. A convenient choice is

φ₊ = (g_a + g_b)/√[2(1 + S)],  φ₋ = (g_a − g_b)/√[2(1 − S)].

The norms follow from ∫(g_a ± g_b)² = 2 ± 2S. The two are orthogonal because ∫(g_a + g_b)(g_a − g_b) = 1 − 1 = 0. With both spins, each orbital holds two electrons:

n = 2φ₊² + 2φ₋²
 = (g_a + g_b)²/(1 + S) + (g_a − g_b)²/(1 − S).

Over the common denominator 1 − S², the squares g_a² and g_b² have the coefficient (1 − S) + (1 + S) = 2. The product g_a g_b has the coefficient 2(1 − S) − 2(1 + S) = −4S. Hence

n = [2/(1 − S²)] (g_a² + g_b² − 2S g_a g_b).

Before orthogonalization the superposed density was 2g_a² + 2g_b². The change is

Δn = [2/(1 − S²)] [g_a² + g_b² − 2S g_a g_b − (1 − S²)(g_a² + g_b²)]
 = [2/(1 − S²)] [S²(g_a² + g_b²) − 2S g_a g_b].  (1)

The second term removes charge from the product distribution g_a g_b, and the first returns charge to the two atomic densities. Since ∫g_a g_b = S,

removed: 4S²/(1 − S²),
returned to each site: 2S²/(1 − S²).

The total charge is unchanged, so the dipole of Δn does not depend on the choice of origin.

For α = β, reflection in the plane z = R/2 exchanges g_a and g_b and leaves (1) unchanged. The first moment of Δn about that plane is therefore zero, and so is the dipole.

The density has nevertheless changed, as its second moment shows. Measure z′ from the midpoint. A normalized density g_a² ∝ exp(−2αr²) has variance 1/(4α) along z, and its centre is R/2 from the midpoint. The product g_a g_b is centred at the midpoint, has the same variance and integrates to S. Therefore

∫z′² Δn = [2/(1 − S²)] {S²[2/(4α) + 2R²/4] − 2S·S/(4α)}
 = S²R²/(1 − S²).

The terms in 1/(4α) cancel. Charge has moved outward from the middle, equally to both sides, which gives a second moment but no dipole.

**2. Does the choice of orthogonal orbitals matter?**

Equation (1) used symmetric and antisymmetric combinations, but nothing in its derivation required equal exponents. It holds for any two real normalized orbitals with |S| < 1.

Nor does it depend on the orthogonalization scheme. Any other real orthonormal pair in the same space is φ′_i = Σ_j U_ij φ_j with an orthogonal matrix U. Then

Σ_i φ′_i² = Σ_jk (Σ_i U_ij U_ik) φ_j φ_k = Σ_j φ_j²,

because UᵀU = 1. Löwdin's symmetric scheme and the Gram–Schmidt scheme thus give the same density, though their individual orbitals differ.

The same density follows with no orthogonalization. For two electrons of one spin, write the antisymmetric function

Ψ(1,2) = C[g_a(1)g_b(2) − g_b(1)g_a(2)].

Its norm is C²(1 + 1 − 2S²), so C² = 1/[2(1 − S²)]. Integrating over electron 2 and multiplying by two for the two electrons gives

n_spin = 2C²(g_a² + g_b² − 2S g_a g_b)
 = (g_a² + g_b² − 2S g_a g_b)/(1 − S²).

Two spins double this and reproduce n. Orthogonalization is thus a way to write the effect of antisymmetry and adds no further physical assumption. If each orbital held one electron, with the two spins parallel, the density change and the dipole would be half as large.

**3. Unequal exponents**

We now need the size and position of the product distribution. The orbitals are

g_a = (2α/π)^(3/4) exp(−αr²),
g_b = (2β/π)^(3/4) exp(−β|r − Rẑ|²),

where the prefactors follow from ∫exp(−2αr²)d³r = (π/2α)^(3/2). Completing the square along z gives

αz² + β(z − R)² = (α + β)z² − 2βRz + βR²
 = (α + β)(z − z_P)² + βR² − β²R²/(α + β)
 = (α + β)(z − z_P)² + μR²,

with

z_P = βR/(α + β),  μ = αβ/(α + β).

The x and y terms already have the exponent α + β. The product is therefore a spherical Gaussian centred at z_P. Its integral is

S = (4αβ/π²)^(3/4) [π/(α + β)]^(3/2) exp(−μR²)
 = [2√(αβ)/(α + β)]^(3/2) exp(−μR²).

By symmetry about its centre, ∫z g_a g_b = S z_P.

For α > β the centre satisfies z_P < R/2, so the product lies nearer the tight orbital. This breaks the balance found in section 1: charge is taken from a region close to a, but returned in equal amounts to a and b.

The first moments of g_a² and g_b² are 0 and R. From (1),

∫zΔn = [2/(1 − S²)] [S²(0 + R) − 2S·S z_P]
 = [2S²/(1 − S²)] (R − 2z_P).

The remaining length is

R − 2z_P = R(α + β − 2β)/(α + β) = R(α − β)/(α + β).

Multiplying by −e gives the stated dipole:

p_z = −2eR [S²/(1 − S²)] (α − β)/(α + β).  (2)

For α > β the electron moment is positive: electrons shift from the tight orbital towards the diffuse one. Exchanging α and β leaves S unchanged and reverses p_z, as it must.

**4. Limits of the formula**

*Small overlap.* Since S²/(1 − S²) = S² + S⁴ + …, the leading dipole is

p_z ≈ −2eR S²(α − β)/(α + β).

The full result is larger than this by the factor 1/(1 − S²). Two powers of S appear for a simple reason: the cross term in the density carries a factor S, and its integral supplies another.

*Nearly equal exponents.* Put α = γ + δ/2 and β = γ − δ/2. Then (α − β)/(α + β) = δ/(2γ), while S is even in δ. To first order,

p_z ≈ −eR [S₀²/(1 − S₀²)] δ/γ,  S₀ = exp(−γR²/2).

The dipole passes linearly through zero as the exponents become equal.

*Very diffuse partner.* Let β → 0 at fixed α and R. The asymmetry factor tends to 1, but S² → 8(β/α)^(3/2), so

p_z → −16eR(β/α)^(3/2) → 0.

A greater mismatch therefore does not always mean a greater dipole. It shifts the product towards the tight orbital, but it can also reduce the overlap.

*Coincident centres.* For unequal exponents, S stays below 1 as R → 0, and p_z vanishes in proportion to R. For equal exponents the dipole is zero for every R > 0. At R = 0 the two orbitals are identical and cannot hold four electrons, so the construction ends there.

**5. From one pair to an interface**

Place N such pairs per unit area, all pointing the same way. Let ρ(z) be the change in charge density averaged over the interface plane. The averaged potential φ obeys ε₀φ″ = −ρ. The layer is neutral and only the field of its own charge is counted, so φ′ vanishes on both sides of it. Integration by parts gives

N p_z = ∫zρ dz = −ε₀∫zφ″ dz = −ε₀[zφ′] + ε₀∫φ′ dz
 = ε₀[φ(+∞) − φ(−∞)].

The potential step is therefore

Δφ = φ(+∞) − φ(−∞) = N p_z/ε₀.  (3)

Let the tight orbital represent the semiconductor, on the left, and the diffuse orbital the metal, on the right. Then p_z < 0 and the potential is lower on the metal side. The energy of an electron is −eφ, so the metal levels rise relative to those of the semiconductor. If all other interface contributions stay fixed, the metal Fermi level moves closer to the conduction band, and the barrier for electrons falls by e|Δφ|.

**6. A worked contact**

Take these round parameters:

α = 80 nm⁻², β = 40 nm⁻², R = 0.25 nm.

The rms radii, √[3/(4α)] and √[3/(4β)], are 0.097 nm and 0.137 nm. For the overlap,

μR² = (80 × 40/120) × 0.25² = 1.667,
S = (2√3200/120)^(3/2) exp(−1.667) = 0.1729,
S² = 0.02990.

The product is centred at z_P = 40 × 0.25/120 = 0.0833 nm, one third of the way from the tight site. Antisymmetry removes 0.1233 electrons from the product distribution and returns 0.0616 to each site. At the product centre the electron density falls from 267 to 246 nm⁻³. This drop is smaller than the removed charge alone would give, because the returned atomic densities also extend to that point.

With (α − β)/(α + β) = 1/3, equation (2) gives

p_z = −2e(0.25 nm)[0.02990/(1 − 0.02990)]/3
 = −0.00514 e nm = −0.247 D.

The leading S² term alone is −0.00498 e nm, about 3% smaller in magnitude.

With α and R held fixed, changing β gives:

β = 40 nm⁻²: S = 0.173, p_z = −0.00514 e nm
β = 60 nm⁻²: S = 0.116, p_z = −0.00097 e nm
β = 80 nm⁻²: S = 0.082, p_z = 0
β = 100 nm⁻²: S = 0.062, p_z = +0.00021 e nm

From β = 40 to 60 nm⁻² the dipole falls by a factor of 5.3. The asymmetry factor falls from 1/3 to 1/7, and S²/(1 − S²) falls by a factor of 2.3; both changes matter. Beyond 80 nm⁻² orbital b is the tighter one, and the sign reverses.

With the exponents held at 80 and 40 nm⁻², the ratio p_z/(eRS²) is −0.687 at R = 0.25 nm, −0.667 at 0.35 nm and −0.667 at 0.45 nm. It approaches −2/3, the coefficient in the small-overlap limit.

For the interface, use one pair per site of a triangular lattice with period a = 0.32 nm, roughly that of the c-plane of GaN. The site density is

N = 2/(√3 a²) = 11.28 nm⁻².

Equation (3) then gives

Δφ = (11.28 nm⁻²)(−0.00514 e nm)/ε₀ = −1.05 V.

In this frozen model the electron levels on the metal side rise by 1.05 eV. A dipole that is small on a molecular scale produces a large step because the sites are dense.

**7. What the frozen pair leaves out**

The following estimates change one assumption at a time. They are not corrections to be added together.

*Other neighbours.* In two complete layers every orbital overlaps with many others. If 𝐒 is their overlap matrix and φ = Xg are orthonormal, then X𝐒Xᵀ = 1, hence XᵀX = 𝐒⁻¹ and n = 2Σ_ij(𝐒⁻¹)_ij g_i g_j. I place each metal site directly above a semiconductor site and invert 𝐒 for periodic layers of 8 × 8 sites. The step becomes −1.07 V, about 2% larger in magnitude. Going from 6 × 6 to 8 × 8 sites moves it by less than 10⁻⁵ V. The small change belongs to this atop stacking: with the metal sites over the hollow sites, at the same layer spacing, the overlaps are smaller and the step is only −0.41 V.

*Orbital tails.* Replace the Gaussians by exponentials exp(−ζr) of the same rms radius. Their density has ⟨r²⟩ = 3/ζ², so ζ = 2√α for orbital a and 2√β for b. Equation (1) still applies, and numerical integration of the product gives S = 0.215 and a step of −1.24 V. The step grows by 18%, while S²/(1 − S²) grows by 58%. The product of the exponentials must therefore have its mean position closer to the midpoint than the Gaussian product has.

*Depolarization.* Each dipole lies in the field of its neighbours, which opposes it. For point dipoles normal to a triangular lattice this field is −Cp/(4πε₀a³), where summation over the lattice gives C = 11.03. If v is the polarizability volume of a pair, the self-consistent dipole obeys

p = p_z − vCp/a³,  so  p = p_z/(1 + vC/a³).

To estimate v, let each Gaussian be the ground state of a harmonic well. Then ω = 2ħα/m, with m the electron mass, and a field E gives each electron the dipole e²E/(mω²). For two electrons the polarizability volume is

v_a = 2e²/(4πε₀mω²) = 1/(2a₀α²),

where a₀ is the Bohr radius; v_b follows with β in place of α. The values are 0.00148 and 0.00591 nm³. Their sum gives a divisor of 3.49 and reduces the step to about −0.30 V. This is a rough estimate: R is comparable with a, so one plane of point dipoles is a crude picture. If each well instead responds at its own site to the other pairs, both to their charges from (1), taken as point charges, and to their induced dipoles, the step is about −0.22 V. Letting the two induced dipoles within a pair also act on each other brings it to about −0.11 V. All three estimates leave out the response of a pair to its own Pauli charge. Adding that field, with Gaussian charge clouds in place of points, brings the step close to zero (−0.03 to +0.01 V). Relaxation within a real pair can also act the other way: for an isolated He–Be pair at 0.25 nm, with He on the left, Hartree–Fock gives a frozen dipole of −0.0042 e nm and a relaxed one of −0.013 e nm. Electronic relaxation is therefore not a small correction here, and these estimates fix neither its size nor its direction.

*Distance and temperature.* At small overlap |p_z| varies as R exp(−2μR²), so

d ln|p_z|/dR = 1/R − 4μR = −22.7 nm⁻¹.

An increase of R by 0.01 nm should thus cost about 20%; the full formula gives −0.82 V, a loss of 21%. For a rough spring constant K = 50 N/m, classical motion at 300 K has the rms amplitude √(k_BT/K) = 0.0091 nm. Averaging (2) over a Gaussian distribution of this width gives −1.07 V. Thermal motion about a fixed mean distance thus matters much less than an error of similar size in that mean.

*Charge transfer.* Both orbitals of the pair are full, so a transfer needs a further, empty orbital. Moving 0.021 electrons per pair from the metal site into such an orbital centred on the semiconductor site would give a dipole of +0.00514 e nm. If the Pauli term stayed unchanged, the two would cancel. The net interface dipole can therefore have either sign once charge transfer is allowed.

**8. Beside a real contact**

The lateral period is realistic for GaN, and the distance is of the order of a bond length. The exponents are round choices, not fitted to GaN or to any metal. The frozen step of about 1 eV is large: barriers of metals on n-type GaN are themselves roughly 1 eV or less. A real contact breaks the frozen-shape assumption most clearly, since metal electrons are mobile and screen the dipole. The depolarization estimates above, which lower the step to 0.3 eV or less, are electrostatic only, treat only electrons bound to their sites and do not describe this metallic screening. Metal states are also partly filled and spread over many sites, so doubly occupied local orbitals are only a stand-in for them. The model supports a conditional statement: where a filled, diffuse metal orbital overlaps a filled, tighter semiconductor orbital, and both are close to s Gaussians in shape, Pauli repulsion pushes electrons towards the metal and tends to lower the barrier for electrons.

The upper valence states of GaN are mainly N 2p, and for p orbitals the rule can fail. Replace orbital a by a p orbital pointing at the metal, proportional to z exp(−αr²), and keep α, β and R from section 6. Its rms radius, 0.125 nm, is still smaller than that of orbital b. But its outer lobe draws the product distribution to 0.133 nm, past the midpoint at 0.125 nm, and the dipole changes sign. What decides the direction is the position of the product, not compactness alone. The size, and even the sign, of the total interface dipole also depends on relaxation, charge transfer and bonding.

Numbers in the example were calculated in double precision.
